Dear Clara,

A filled band must not conduct at low frequency, yet a velocity-gauge calculation with a finite number of bands can give a $1/\omega$ pole. Below I derive where the pole comes from, which coupling removes it, and how large it is in a Kronig-Penney crystal.

## Premises

Electrons of charge $-e$ and mass $m_0$ move independently in a one-dimensional potential of period $a$. On the periodic parts $u_{nk}$ of the Bloch functions the Hamiltonian is
$$H(k)=\frac{(p+\hbar k)^2}{2m_0}+V(x),\qquad H(k)u_{nk}=E_n(k)u_{nk}.$$
Primes denote $d/dk$. All bands are separated by gaps at every $k$. We keep bands $1,\dots,N$, which include all filled ones. The occupations $f_n$ are 0 or 1, independent of $k$.

The field is $\mathcal E=-dA/dt$, with $A\propto e^{-i\omega t}$, so $\mathcal E=i\omega A$. The frequency has an infinitesimal positive imaginary part, so the field vanishes in the remote past. The average over the Brillouin zone is $\langle X\rangle=(a/2\pi)\int_{-\pi/a}^{\pi/a}X\,dk$. With two spins there are $2/a$ states per band and unit length.

## 1. The N-band Hamiltonian in the length gauge

Define $\xi_{nm}=i\langle u_n|u_m'\rangle$ for the kept bands. Differentiating the eigenvalue equation for $u_m$ and projecting on $u_n$ gives
$$H'_{nm}=E_n'\,\delta_{nm}+i(E_n-E_m)\,\xi_{nm}. \tag{1}$$
Since $H'=\hbar(p+\hbar k)/m_0$, its off-diagonal elements are $\hbar p_{nm}/m_0$, where $p_{nm}$ is taken between Bloch functions normalised over a cell.

Now choose new basis functions $w_j=\sum_n u_nU_{nj}$ with $U'=i\xi U$. The matrix $\xi$ is Hermitian, so $U$ stays unitary if it starts so. This choice makes $\langle w_i|w_j'\rangle=U^\dagger U'-iU^\dagger\xi U=0$. With $E$ the diagonal matrix of band energies, the Hamiltonian becomes $h(k)=U^\dagger EU$, and
$$h'=U^\dagger\big(E'+i[E,\xi]\big)U. \tag{2}$$
Comparison with (1) shows that $h'$, viewed in the band basis, is $H'$ restricted to the kept bands. From here on, elements such as $h'_{nm}$ and $h''_{nn}$ refer to the band basis, for instance $h''_{nn}=(Uh''U^\dagger)_{nn}$.

Write a state as $\int dk\,e^{ikx}\sum_j w_jc_j(k)$. Multiplying by $x$ and integrating by parts gives $i\,\partial_k$ acting on $w_jc_j$. The boundary term vanishes because the complete integrand is periodic in $k$. The part with $w_j'$ has no component in the kept bands. The projected position is therefore $i\partial_k$, and the electron's potential energy $e\mathcal Ex$ leads to
$$i\hbar\,\partial_tc=h(k)c+e\mathcal E\,i\partial_kc. \tag{3}$$

## 2. The matching velocity gauge

Set $b(K,t)=c(K+eA/\hbar,t)$. The chain rule adds $ie(dA/dt)\,\partial_kc$ to the right-hand side of (3). Because $\mathcal E=-dA/dt$, this cancels the field term:
$$i\hbar\,\partial_tb=h(K+eA/\hbar)\,b. \tag{4}$$
No band was added or dropped, so (3) and (4) are the same N-band model.

The velocity is $(i/\hbar)[h,i\partial_k]=h'/\hbar$. In the variables of (4), to first order in $A$, perturbation and velocity are
$$h_1=\frac{eA}{\hbar}h',\qquad v=\frac{h'}{\hbar}+\frac{eA}{\hbar^2}h''. \tag{5}$$
The diamagnetic term thus contains $h''$. It is not $\hbar^2/m_0$ times the unit matrix, as the next two sections show.

## 3. Conductivity and its pole

The first-order equation of motion for the density matrix gives
$$\rho^{(1)}_{mn}=\frac{eA}{\hbar}\,\frac{(f_n-f_m)\,h'_{mn}}{\hbar\omega+E_n-E_m}.$$
Insert this into $j=-(2e/a)\langle\mathrm{Tr}\,\rho v\rangle$ and divide by $\mathcal E=i\omega A$:
$$\sigma=\frac{2ie^2}{a\hbar^2\omega}\Big\langle\sum_nf_nh''_{nn}+\sum_{n\ne m}\frac{(f_n-f_m)|h'_{nm}|^2}{\hbar\omega+E_n-E_m}\Big\rangle. \tag{6}$$

The residue at $\omega=0$ follows by setting $\omega=0$ inside the average. Exchanging labels in the $f_m$ term turns the average into
$$\Big\langle\sum_nf_n\Big[h''_{nn}+2\sum_{m\ne n}^{N}\frac{|h'_{nm}|^2}{E_n-E_m}\Big]\Big\rangle=\Big\langle\sum_nf_nE_n''\Big\rangle. \tag{7}$$
The equality is second-order perturbation theory for $h(k+s)=h+sh'+s^2h''/2+\dots$: the coefficient of $s^2/2$ in the eigenvalue is $E_n''$.

At a single $k$ the square bracket is $\hbar^2/m_n^*$, which need not vanish. The zone average does vanish, because $E_n'$ is periodic:
$$\langle E_n''\rangle=\frac{a}{2\pi}\Big[E_n'(\pi/a)-E_n'(-\pi/a)\Big]=0. \tag{8}$$
So two facts remove the pole: the effective-mass sum rule (7) at each $k$, and periodicity across the zone.

This also tells you what to watch for in a k·p matrix built on states at one fixed $k_0$. There the second derivative of the matrix is $\hbar^2/m_0$ and (7) holds. If truncation has spoiled the periodicity of its bands, however, the slope difference in (8) survives as a pole.

## 4. What the bare diamagnetic term does

Suppose you keep the true $p_{nm}$ and $E_n$ of the $N$ bands but use $\hbar^2/m_0$ for the diamagnetic term. Applied to the complete $H(k)$, the same perturbation theory reads
$$E_n''=\frac{\hbar^2}{m_0}+\frac{2\hbar^2}{m_0^2}\sum_{m\ne n}^{\infty}\frac{|p_{nm}|^2}{E_n-E_m}. \tag{9}$$
Subtracting the N-band version in (7) leaves the discarded bands:
$$h''_{nn}=\frac{\hbar^2}{m_0}-\frac{2\hbar^2}{m_0^2}\sum_{m>N}\frac{|p_{nm}|^2}{E_m-E_n}. \tag{10}$$
The bare term therefore misses the last sum, and the conductivity acquires the error
$$\sigma_{\rm bare}-\sigma=\frac{4ie^2}{am_0^2\,\omega}\Big\langle\sum_nf_n\sum_{m>N}\frac{|p_{nm}|^2}{E_m-E_n}\Big\rangle. \tag{11}$$
Every term in the average is non-negative, because filled bands lie below discarded ones. The error has the form of a free-carrier response.

## 5. Recovery of the length form

By (7) and (8) we may subtract from (6) its vanishing value at $\omega=0$. With $\Delta=E_n-E_m$ and $|h'_{nm}|^2=\Delta^2|\xi_{nm}|^2$, each term becomes
$$\Delta^2|\xi_{nm}|^2\Big[\frac1{\hbar\omega+\Delta}-\frac1\Delta\Big]=|\xi_{nm}|^2\Big[-\hbar\omega+\frac{(\hbar\omega)^2}{\hbar\omega+\Delta}\Big].$$
The part linear in $\omega$ cancels in the sum, since $f_n-f_m$ changes sign when $n$ and $m$ are exchanged. Hence
$$\sigma=\frac{2ie^2\omega}{a}\Big\langle\sum_{n\ne m}\frac{(f_n-f_m)|\xi_{nm}|^2}{\hbar\omega+E_n-E_m}\Big\rangle. \tag{12}$$

Equation (3) gives the same result directly. For $k$-independent $f_n$ the commutator of $i\partial_k$ with the unperturbed density matrix has elements $(f_n-f_m)\xi_{mn}$, so
$$\rho^{(1)}_{mn}=\frac{e\mathcal E(f_n-f_m)\xi_{mn}}{\hbar\omega+E_n-E_m}.$$
The velocity elements are $v_{nm}=i(E_n-E_m)\xi_{nm}/\hbar$. Write $\Delta/(\hbar\omega+\Delta)=1-\hbar\omega/(\hbar\omega+\Delta)$ in the current. The 1 cancels by the same exchange, and (12) remains.

## 6. Kronig-Penney crystal with N bands

Take $V=(g\hbar^2/m_0a)\sum_j\delta(x-ja)$ with an assumed strength $g=$ 10 and an assumed period of 0.5 nm. Fill the lowest band, so the density is $n_e=2/a$, and let $\hbar\omega=$ 0.1 eV.

Use $y=x/a$, $\kappa=ka$ and $E=E_0q^2/2$, where $E_0=\hbar^2/m_0a^2=$ 0.305 eV. Inside a cell the Bloch function is
$$\psi=\frac{\sin q(1-y)+e^{i\kappa}\sin qy}{\sqrt{D}},\qquad D=1-\frac{\sin2q}{2q}+\cos\kappa\Big(\frac{\sin q}{q}-\cos q\Big),$$
where $D$ normalises it over $0<y<1$. The slope with respect to $y$ must jump by $2g\psi$ at each delta function, which requires
$$\cos\kappa=\cos q+\frac gq\sin q. \tag{13}$$

For $0<\kappa<\pi$, band $m$ is the root between $(m-1)\pi$ and $m\pi$. At $g=0$ there is one root in each such interval. As $g$ grows, the roots move continuously and cannot cross $q=m\pi$, where the right side is $\pm1$, or $q=0$, where it is $1+g$. Different $\kappa$ give different $q$, so each band is monotonic in $\kappa$. Band 1 rises to $q=\pi$ at the zone edge while band 2 falls from $q=2\pi$. Their smallest separation is thus at the edge. It is 2.79 eV, above the photon energy.

Integrating $\psi_1^*(-i\,d/dy)\psi_m$ over the cell gives $p_{1m}=\hbar P_m/a$ with
$$P_m=\frac{q_1q_m\sin\kappa\,(\cos q_1-\cos q_m)}{\delta_m\sqrt{D_1D_m}},\qquad\delta_m=\frac{q_m^2-q_1^2}2. \tag{14}$$

Let $W=\hbar\omega/E_0$. Equation (12), and (6) with the bare diamagnetic term, become
$$\sigma=-\frac{in_ee^2}{m_0\omega}W^2S_N,\qquad\sigma_{\rm bare}=\frac{in_ee^2}{m_0\omega}\big(R_N-W^2S_N\big),$$
$$R_N=1-\Big\langle\sum_{m=2}^N\frac{2P_m^2}{\delta_m}\Big\rangle,\qquad S_N=\Big\langle\sum_{m=2}^N\frac{2P_m^2}{\delta_m(\delta_m^2-W^2)}\Big\rangle.$$
$R_N$ is the fraction of electrons that the bare coupling treats as free.

I average over 12 equally spaced points $\kappa=\pm\pi/12,\pm3\pi/12,\dots,\pm11\pi/12$. On this grid the average of $d^2(q_1^2/2)/d\kappa^2$, which (8) requires to be zero, has magnitude 5 × 10⁻⁸. In units of $in_ee^2/(m_0\omega)$ the results are:

| Bands kept | Spurious part $R_N$ | Length form | Bare velocity form |
|---|---|---|---|
| 2 | 0.0246 | −9.09 × 10⁻⁴ | 0.0236 |
| 3 | 0.0238 | −9.10 × 10⁻⁴ | 0.0229 |
| 4 | 0.00426 | −9.10 × 10⁻⁴ | 0.00335 |

In all three rows the bare form has the wrong sign: the filled band answers like free carriers instead of like a dielectric. With two bands the spurious part is 27.0 times the magnitude of the length-form response. Replacing $\hbar^2/m_0$ by $h''$ from (10) removes it and returns the length-form column.